# Spin-to-charge conversion lengths of a thick metal and a Dirac surface: test program

```python
# Result under test: sheet charge current per absorbed spin current density is
#   theta*lam for a thick spin Hall metal, and v*tau for a Dirac surface.
# theta: spin Hall angle; lam: spin diffusion length (nm); v: band slope / hbar
# (nm/fs); tau: relaxation time of the drift part of the distribution (fs).
# Spin current is up minus down, in charge units. Energies are in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

theta, lam, film = 0.1, 2.0, 20.0
speed_si, tau = 5e5, 5.0
v = speed_si * 1e9 / 1e15
hbar = const.hbar / const.e * 1e15          # eV fs
fermi_energy, temperature, mfp = 0.2, 300.0, 1.0
spin_current = 10.0                        # A/mm^2
k_fermi = fermi_energy / (hbar * v)         # 1/nm


def integrated_spin_flow(thickness, front, back, cells=4000):
    """Depth integral of diffusive spin current, from a finite-volume solution."""
    h = thickness / cells
    bands = np.zeros((3, cells))
    bands[0, 1:] = -1 / h**2
    bands[2, :-1] = -1 / h**2
    bands[1] = 2 / h**2 + 1 / lam**2
    bands[1, 0] -= 1 / h**2
    bands[1, -1] -= 1 / h**2
    source = np.zeros(cells)
    source[0] += front / h
    source[-1] -= back / h
    accumulation = solve_banded((1, 1), bands, source)
    flow = np.concatenate(([front], -np.diff(accumulation) / h, [back]))
    return h * (flow.sum() - 0.5 * (front + back))


def metal_length(thickness):
    return theta * lam * np.tanh(thickness / (2 * lam))


for thickness in (2.0, 5.0, 10.0, film):
    numerical = theta * integrated_spin_flow(thickness, 1.0, 0.0)
    assert abs(numerical / metal_length(thickness) - 1) < 1e-4

# Open circuit: the field F (times conductivity) cancels the total sheet current
# and itself drives a spin Hall current, which shifts both boundary values by theta*F.
flow_injected = integrated_spin_flow(film, 1.0, 0.0)
flow_per_field = integrated_spin_flow(film, theta, theta)
field = -theta * flow_injected / (film + theta * flow_per_field)
open_loss = 1 + field * film / (theta * flow_injected)
back_action = 2 * theta**2 * lam * np.tanh(film / (2 * lam)) / film
assert abs(open_loss / (back_action / (1 + back_action)) - 1) < 1e-3


def kinetic_depth(free_path):
    """Mean depth of spin loss with isotropic scattering and decay length lam."""
    x = free_path / lam
    keep = x / np.arctanh(x)                # spin kept per collision

    def integrand(k):
        q = k * free_path
        first = np.log1p(q * q) / q**2       # cosine-law entry flight
        flight = np.arctan(q) / q
        loss_transform = (1 - keep) * first / (1 - keep * flight)
        return (1 - loss_transform) / k**2

    low = quad(integrand, 0, 1, limit=200)[0]
    high = quad(integrand, 1, np.inf, limit=200)[0]
    return 2 / np.pi * (low + high)


def random_walk_depth(free_path, walkers=200000):
    rng = np.random.default_rng(7)
    x = free_path / lam
    keep = x / np.arctanh(x)
    z = np.zeros(walkers)
    cosine = np.sqrt(rng.random(walkers))
    total = 0.0
    while z.size:
        z = z + cosine * rng.exponential(free_path, z.size)
        alive = rng.random(z.size) < keep
        total += np.abs(z[~alive]).sum()    # folding = mirror reflection at front
        z = z[alive]
        cosine = rng.uniform(-1, 1, z.size)
    return total / walkers


depth = kinetic_depth(mfp)
walk_depth = random_walk_depth(mfp)
# The standard error of the walk is about 0.005 nm.
assert abs(depth - walk_depth) < 0.025
assert abs(kinetic_depth(0.02) / lam - 1) < 1e-3

sigma_x = np.array([[0, 1], [1, 0]], complex)
sigma_y = np.array([[0, -1j], [1j, 0]])
angles = 2 * np.pi * np.arange(180) / 180
free_mass_term = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2


def upper_state(kx, ky, curvature):
    ham = hbar * v * (kx * sigma_y - ky * sigma_x)
    ham = ham + 0.5 * curvature * (kx**2 + ky**2) * np.eye(2)
    energy, states = np.linalg.eigh(ham)
    return energy[1], states[:, 1]


def surface_data(lifetime, forward=0.0, curvature=0.0):
    """Conversion length, drift time and spinors from the collision matrix."""
    step = 1e-4
    velocity, spinors = [], []
    for angle in angles:
        kx, ky = k_fermi * np.cos(angle), k_fermi * np.sin(angle)
        rise = (upper_state(kx + step, ky, curvature)[0]
                - upper_state(kx - step, ky, curvature)[0])
        velocity.append(rise / (2 * step * hbar))
        spinors.append(upper_state(kx, ky, curvature)[1])
    velocity, spinors = np.array(velocity), np.array(spinors)
    spin = np.einsum('ni,ij,nj->n', spinors.conj(), sigma_y, spinors).real
    rates = np.abs(spinors.conj() @ spinors.T)**2
    rates *= np.exp(forward * np.cos(angles[:, None] - angles[None, :]))
    rates /= rates.sum(axis=1)[0] * lifetime
    collision = np.diag(rates.sum(axis=1)) - rates
    injection = spin + 0.3 * np.cos(3 * angles) + 0.2 * np.sin(2 * angles)
    shift = np.linalg.lstsq(collision, injection, rcond=1e-10)[0]
    length = (velocity @ shift) / (spin @ injection)
    drift_time = (velocity @ velocity) / (velocity @ collision @ velocity)
    return length, drift_time, spin, spinors


length_short, drift_short, spin, spinors = surface_data(tau / 2)
assert abs(drift_short / tau - 1) < 1e-5
assert abs(length_short / (v * tau) - 1) < 1e-5
length_lifetime, drift_lifetime, _, _ = surface_data(tau)
assert abs(drift_lifetime / (2 * tau) - 1) < 1e-5
length_forward, drift_forward, _, _ = surface_data(tau, forward=1.5)
assert drift_forward > 2.2 * tau
assert abs(length_forward / (v * drift_forward) - 1) < 1e-5
length_curved, drift_curved, _, _ = surface_data(tau / 2, curvature=free_mass_term)
slope_change = free_mass_term * k_fermi / (hbar * v)
assert abs(length_curved / (v * (1 + slope_change) * drift_curved) - 1) < 1e-5

# Spin-conserving tunnelling: up electrons enter, an equal number of down leave.
# The factor of one half holds for a sharp Fermi circle; broadened states change it.
contact_states = np.linalg.eigh(sigma_y)[1]
enter_down = np.abs(spinors.conj() @ contact_states[:, 0])**2
enter_up = np.abs(spinors.conj() @ contact_states[:, 1])**2
assert abs((enter_up - enter_down).sum()) < 1e-9
delivered = (spin @ (enter_up - enter_down)) / (enter_up + enter_down).sum()
assert abs(delivered - 0.5) < 1e-9

metal, surface = theta * lam, v * tau
k_path = k_fermi * surface
thermal = const.k * temperature / const.e

print(f"Spin Hall angle: {theta:.2f}")
print(f"Spin diffusion length: {lam:.2f} nm")
print(f"Dirac velocity: {speed_si:.2e} m/s = {v:.3f} nm/fs")
print(f"Drift relaxation time: {tau:.2f} fs")
print(f"Thick-metal conversion length: {metal:.3f} nm")
print(f"Dirac-surface conversion length: {surface:.3f} nm")
print(f"Surface length from collision matrix: {length_short:.5f} nm")
print(f"Ratio surface/metal: {surface / metal:.2f}")
print(f"Break-even relaxation time: {metal / v:.3f} fs")
print(f"Spin Hall angle needed to draw level: {surface / lam:.3f}")
print(f"Absorbed spin current: {spin_current:.1f} A/mm^2")
print(f"Metal sheet current: {spin_current * metal:.2f} uA/mm")
print(f"Surface sheet current: {spin_current * surface:.2f} uA/mm")
for thickness in (2.0, 5.0, 10.0, film):
    print(f"Metal length from diffusion at {thickness:.0f} nm film: {metal_length(thickness):.5f} nm")
print(f"Film for 95% of thick limit: {2 * lam * np.arctanh(0.95):.2f} nm")
print(f"Open-circuit loss at {film:.0f} nm film: {100 * open_loss:.3f} %")
print(f"Assumed metal mean free path: {mfp:.2f} nm")
print(f"Kinetic mean depth of spin loss: {depth:.4f} nm")
print(f"Random-walk mean depth: {walk_depth:.3f} nm")
print(f"Kinetic change of mean depth: {100 * (depth / lam - 1):.2f} %")
print(f"Surface length if {tau:.0f} fs is a lifetime: {length_lifetime:.3f} nm")
print(f"Ratio in that case: {length_lifetime / metal:.2f}")
print(f"Tunnelled spin reaching the band (sharp Fermi circle): {delivered:.3f}")
print(f"Surface length per spin sent (sharp Fermi circle): {delivered * surface:.3f} nm")
print(f"Ratio in that case: {delivered * surface / metal:.2f}")
print(f"Forward scattering, drift time/lifetime: {drift_forward / tau:.3f}")
print(f"Assumed Fermi energy: {fermi_energy:.2f} eV")
print(f"Fermi wave number: {k_fermi:.3f} 1/nm")
print(f"Fermi wave number times surface length: {k_path:.3f}")
print(f"hbar/relaxation time: {hbar / tau:.4f} eV")
print(f"Temperature: {temperature:.0f} K; thermal energy: {thermal:.4f} eV")
print(f"Thermal/Fermi energy: {thermal / fermi_energy:.3f}")
print(f"Slope change from free-mass curvature: {100 * slope_change:.1f} %")
print("no test failed")
```

Printed output:

```
Spin Hall angle: 0.10
Spin diffusion length: 2.00 nm
Dirac velocity: 5.00e+05 m/s = 0.500 nm/fs
Drift relaxation time: 5.00 fs
Thick-metal conversion length: 0.200 nm
Dirac-surface conversion length: 2.500 nm
Surface length from collision matrix: 2.50000 nm
Ratio surface/metal: 12.50
Break-even relaxation time: 0.400 fs
Spin Hall angle needed to draw level: 1.250
Absorbed spin current: 10.0 A/mm^2
Metal sheet current: 2.00 uA/mm
Surface sheet current: 25.00 uA/mm
Metal length from diffusion at 2 nm film: 0.09242 nm
Metal length from diffusion at 5 nm film: 0.16966 nm
Metal length from diffusion at 10 nm film: 0.19732 nm
Metal length from diffusion at 20 nm film: 0.19998 nm
Film for 95% of thick limit: 7.33 nm
Open-circuit loss at 20 nm film: 0.200 %
Assumed metal mean free path: 1.00 nm
Kinetic mean depth of spin loss: 1.9526 nm
Random-walk mean depth: 1.949 nm
Kinetic change of mean depth: -2.37 %
Surface length if 5 fs is a lifetime: 5.000 nm
Ratio in that case: 25.00
Tunnelled spin reaching the band (sharp Fermi circle): 0.500
Surface length per spin sent (sharp Fermi circle): 1.250 nm
Ratio in that case: 6.25
Forward scattering, drift time/lifetime: 4.016
Assumed Fermi energy: 0.20 eV
Fermi wave number: 0.608 1/nm
Fermi wave number times surface length: 1.519
hbar/relaxation time: 0.1316 eV
Temperature: 300 K; thermal energy: 0.0259 eV
Thermal/Fermi energy: 0.129
Slope change from free-mass curvature: 14.1 %
no test failed
```
